# Standing waves beside a step on Dirac and parabolic surfaces: a program that tests the result

```python
"""Standing waves in the local density of states (LDOS) beside a straight step.

Result under test, for k*x >> 1 and identical terraces on both sides:
  helical Dirac surface, H = hbar v (kx sigma_y - ky sigma_x):
    wave = |c|/(2 sqrt(pi)) (k x)^(-3/2) cos(2 k x + arg c - 5 pi/4),
    c = r'(0) + i r(0), and r(0) = 0 for a time-reversal-symmetric step
  parabolic surface band:
    wave = |r(0)|/sqrt(pi k x) cos(2 k x + arg r(0) - pi/4)
wave  = LDOS / (LDOS without step) - 1
r     = reflection amplitude, theta = angle of reflected wave to step normal
x     = distance from the step, k = wavenumber at the chosen energy
The LDOS is summed from scattering states matched through finite layers;
modes bound to the step, where they exist, are not included in the sum.
In the general tests lengths are in 1/k and energies in units of E.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import roots_legendre

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1, -1]).astype(complex)
ONE = np.eye(2)
nodes, weights = roots_legendre(1400)
NODES, WEIGHTS = nodes * np.pi / 2, weights * np.pi / 2


def column(first, second):
    return np.stack([first, second], axis=1)[:, :, None]


def cross_layer(generator, kappa_squared, width):
    """Exponential of generator*width when generator^2 = kappa_squared."""
    kappa = np.sqrt(kappa_squared + 0j)
    even = np.cosh(kappa * width)[:, None, None]
    odd = (np.sinh(kappa * width) / kappa)[:, None, None]
    return even * ONE + odd * generator


def dirac(theta, layers):
    """Layers, left to right: (potential, magnetic mass, width)."""
    ky = np.sin(theta)
    total = np.tile(ONE.astype(complex), (len(theta), 1, 1))
    for potential, mass, width in layers:
        gen = 1j * (1 - potential) * SY + mass * SX + ky[:, None, None] * SZ
        kap2 = ky**2 + mass**2 - (1 - potential)**2
        total = cross_layer(gen, kap2, width) @ total
    unit = np.ones_like(theta) + 0j
    incident = column(unit, -1j * np.exp(-1j * theta))
    reflected = column(unit, 1j * np.exp(1j * theta))
    return incident, reflected, total, 2


def parabolic(theta, layers):
    """Layers, left to right: (potential, width); vector = (psi, psi')."""
    q = np.cos(theta)
    total = np.tile(ONE.astype(complex), (len(theta), 1, 1))
    for potential, width in layers:
        kap2 = potential - q**2
        gen = np.zeros((len(theta), 2, 2), complex)
        gen[:, 0, 1] = 1
        gen[:, 1, 0] = kap2
        total = cross_layer(gen, kap2, width) @ total
    unit = np.ones_like(theta) + 0j
    return column(unit, -1j * q), column(unit, 1j * q), total, 1


def scatter(model, theta, layers):
    """r for incidence from the right, t for incidence from the left."""
    incident, reflected, total, _ = model(theta, layers)
    passed = total @ incident
    right = np.linalg.solve(np.concatenate([passed, -reflected], 2), incident)
    left = np.linalg.solve(np.concatenate([reflected, -passed], 2),
                           total @ reflected)
    return right[:, 1, 0], left[:, 0, 0]


def ldos_wave(kx, model, layers):
    """Sum of |wavefunction|^2 over all directions and both incidences."""
    incident, reflected, _, parts = model(NODES, layers)
    r, t_left = scatter(model, NODES, layers)
    inward = np.exp(-1j * np.outer(kx, np.cos(NODES)))
    density = np.zeros(inward.shape) + abs(t_left)**2
    for part in range(parts):
        psi = (incident[:, part, 0] * inward
               + r * reflected[:, part, 0] * inward.conj())
        density += abs(psi)**2 / parts
    return density @ WEIGHTS / (2 * np.pi) - 1


def normal_reflection(model, layers):
    """r(0) and r'(0)."""
    h = 1e-4
    r, _ = scatter(model, np.array([-h, 0.0, h]), layers)
    return r[1], (r[2] - r[0]) / (2 * h)


def dirac_law(kx, c):
    envelope = abs(c) / (2 * np.sqrt(np.pi)) * kx**-1.5
    return envelope * np.cos(2*kx + np.angle(c) - 5*np.pi/4), envelope


def parabolic_law(kx, r0):
    envelope = abs(r0) / np.sqrt(np.pi * kx)
    return envelope * np.cos(2*kx + np.angle(r0) - np.pi/4), envelope


def decay_test(model, layers, law, coefficient):
    """Exponent from rms wave in two windows, and error of the law there."""
    rms, errors, centres = [], [], []
    for start in (100.0, 400.0):
        kx = start + np.linspace(0, 4 * np.pi, 160, endpoint=False)
        wave = ldos_wave(kx, model, layers)
        predicted, envelope = law(kx, coefficient)
        rms.append(np.sqrt(np.mean(wave**2)))
        errors.append(np.max(abs(wave - predicted) / envelope))
        centres.append(start + 2 * np.pi)
    slope = np.log(rms[1] / rms[0]) / np.log(centres[1] / centres[0])
    return slope, errors


# General laws on finite, asymmetric steps
scalar_step = [(0.7, 0.0, 0.8), (1.6, 0.0, 0.5)]
magnetic_step = [(0.8, 0.8, 1.0)]
plain_step = [(1.5, 0.8), (3.0, 0.4)]
r0_scalar, r1_scalar = normal_reflection(dirac, scalar_step)
r0_magnetic, r1_magnetic = normal_reflection(dirac, magnetic_step)
r0_plain, _ = normal_reflection(parabolic, plain_step)
assert abs(r0_scalar) < 1e-12
assert abs(r0_magnetic) > 0.1
slope_s, err_s = decay_test(dirac, scalar_step, dirac_law,
                            r1_scalar + 1j * r0_scalar)
slope_m, err_m = decay_test(dirac, magnetic_step, dirac_law,
                            r1_magnetic + 1j * r0_magnetic)
slope_p, err_p = decay_test(parabolic, plain_step, parabolic_law, r0_plain)
for slope, expected, err in ((slope_s, -1.5, err_s), (slope_m, -1.5, err_m),
                             (slope_p, -0.5, err_p)):
    assert abs(slope - expected) < 0.03
    assert err[0] < 0.08
    # next order is 1/(k x); a tail weaker by only x^-1/2 would give about 1/2
    assert err[1] / err[0] < 0.35

# A purely magnetic thin line reflects but leaves no LDOS wave
thin = 1e-7
magnetic_line = [(0.0, 0.7 / thin, thin)]
r0_line, _ = normal_reflection(dirac, magnetic_line)
line_wave = np.max(abs(ldos_wave(np.linspace(5, 15, 50), dirac,
                                 magnetic_line)))
assert abs(r0_line) > 0.5 and line_wave < 1e-5

# Worked example: energies in eV, lengths in nm
velocity, energy = 5e5, 0.15
barrier, barrier_width, mass_ratio = 0.20, 1.0, 0.40
hbar_v = const.hbar * velocity / const.e * 1e9
k = energy / hbar_v
hbar2_over_m = const.hbar**2 / (mass_ratio * const.m_e) / const.e * 1e18
energy_par = hbar2_over_m * k**2 / 2
hbar_vg = hbar2_over_m * k
Z = barrier * barrier_width / hbar_v
beta = barrier * barrier_width / hbar2_over_m
b = beta / k

# Line-barrier reflection formulas against very thin layers
dirac_line = [(Z / thin, 0.0, thin)]
plain_line = [(2 * b / thin, thin)]
angles = np.linspace(-1.4, 1.4, 30)
r_dirac = (np.exp(-1j * angles) * np.sin(Z) * np.sin(angles)
           / (np.cos(Z) * np.cos(angles) + 1j * np.sin(Z)))
r_plain = -1j * b / (np.cos(angles) + 1j * b)
assert np.allclose(scatter(dirac, angles, dirac_line)[0], r_dirac, atol=1e-5)
assert np.allclose(scatter(parabolic, angles, plain_line)[0], r_plain,
                   atol=1e-5)
c_line = np.sin(Z) * np.exp(-1j * Z)
r0_par = -1j * b / (1 + 1j * b)

distances = np.array([20.0, 40.0, 80.0])
kx = k * distances
full_d = ldos_wave(kx, dirac, dirac_line)
full_p = ldos_wave(kx, parabolic, plain_line)
law_d, env_d = dirac_law(kx, c_line)
law_p, env_p = parabolic_law(kx, r0_par)
assert np.all(abs(full_d - law_d) < env_d * 2 / kx)
assert np.all(abs(full_p - law_p) < env_p * 2 / kx)

# Sizes of neglected effects at one distance
x_ref, gamma, temperature, warping = 30.0, 0.005, 4.2, 0.13
kT = const.k * temperature / const.e
life_d, life_p = gamma * x_ref / hbar_v, gamma * x_ref / hbar_vg
lorentz = quad(lambda y: 2 / np.pi / (1 + y*y), 0, np.inf,
               weight='cos', wvar=life_d)[0]
assert abs(lorentz - np.exp(-life_d)) < 1e-6
k_complex = np.sqrt(2 * (energy_par + 0.5j * gamma) / hbar2_over_m)
assert abs(2 * x_ref * k_complex.imag / life_p - 1) < 0.02


def thermal_factor(speed):
    a = 2 * np.pi * kT * x_ref / speed
    return a / np.sinh(a)


for speed in (hbar_v, hbar_vg):
    a = 2 * kT * x_ref / speed
    average = quad(lambda y: np.cos(a*y) / (4*np.cosh(y/2)**2), -60, 60,
                   limit=200)[0]
    assert abs(average - thermal_factor(speed)) < 1e-7

wide_d = abs(normal_reflection(
    dirac, [(barrier / energy, 0.0, k * barrier_width)])[1])
wide_p = abs(normal_reflection(
    parabolic, [(barrier / energy_par, k * barrier_width)])[0])


def contour_point(phi):
    radius = brentq(lambda p: (hbar_v*p)**2
                    + (warping * p**3 * np.cos(3*phi))**2 - energy**2,
                    0.5 * k, 1.1 * k, xtol=1e-14)
    return radius * np.cos(phi), radius * np.sin(phi)


tip, _ = contour_point(0.0)
side_x, side_y = contour_point(0.01)
curvature = 2 * tip * (tip - side_x) / side_y**2
warp_ratio = warping * k**3 / energy
assert abs((1 - curvature) / (9 * warp_ratio**2) - 1) < 0.1

print("GENERAL TESTS (k x from 100 to 400)")
print(f"exponent, Dirac, scalar step: {slope_s:.4f}")
print(f"exponent, Dirac, magnetic step: {slope_m:.4f}")
print(f"exponent, parabolic step: {slope_p:.4f}")
print(f"|r(0)|, Dirac, scalar step: {abs(r0_scalar):.1e}")
print(f"|r(0)|, Dirac, magnetic step: {abs(r0_magnetic):.3f}")
print(f"|r(0)|, pure magnetic line: {abs(r0_line):.3f}")
print(f"largest LDOS wave, pure magnetic line: {line_wave:.1e}")
print("law error / envelope at k x = 100 and 400:")
print(f"  Dirac scalar {err_s[0]:.5f} {err_s[1]:.5f}")
print(f"  parabolic    {err_p[0]:.5f} {err_p[1]:.5f}")
print("EXAMPLE INPUTS")
print(f"Dirac velocity: {velocity:.1e} m/s")
print(f"energy above Dirac point: {energy:.3f} eV")
print(f"barrier: {barrier:.2f} eV, width {barrier_width:.1f} nm")
print(f"parabolic mass: {mass_ratio:.2f} m_e")
print("EXAMPLE RESULTS")
print(f"hbar v: {hbar_v:.4f} eV nm")
print(f"k: {k:.4f} 1/nm; wave period pi/k: {np.pi/k:.3f} nm")
print(f"parabolic energy above band bottom: {energy_par*1e3:.2f} meV")
print(f"parabolic hbar v_g: {hbar_vg:.4f} eV nm")
print(f"Z: {Z:.4f} rad; |c| = sin Z: {abs(c_line):.4f}")
print(f"beta: {beta:.4f} 1/nm; parabolic |r(0)|: {abs(r0_par):.4f}")
for i, x in enumerate(distances):
    print(f"x = {x:.0f} nm, k x = {kx[i]:.3f}:")
    print(f"  Dirac full {full_d[i]:.3e} law {law_d[i]:.3e}"
          f" envelope {env_d[i]:.3e}")
    print(f"  parabolic full {full_p[i]:.3e} law {law_p[i]:.3e}"
          f" envelope {env_p[i]:.3e}")
    print(f"  envelope ratio parabolic/Dirac: {env_p[i]/env_d[i]:.1f}")
print(f"NEGLECTED EFFECTS (distance {x_ref:.0f} nm where it matters)")
print(f"level width: {gamma*1e3:.1f} meV; temperature: {temperature:.1f} K")
print(f"lifetime factor: Dirac {np.exp(-life_d):.3f},"
      f" parabolic {np.exp(-life_p):.3f}")
print(f"leading-law exponent with lifetime: Dirac {-1.5-life_d:.2f},"
      f" parabolic {-0.5-life_p:.2f}")
print(f"thermal factor, linearized phase: Dirac {thermal_factor(hbar_v):.3f},"
      f" parabolic {thermal_factor(hbar_vg):.3f}")
print(f"finite-width barrier: Dirac |r'(0)| {wide_d:.4f},"
      f" parabolic |r(0)| {wide_p:.4f}")
print(f"warping coefficient: {warping:.2f} eV nm^3")
print(f"warping energy / E: {warp_ratio:.4f}")
print(f"contour curvature relative to circle: {curvature:.4f}")
print(f"envelope factor from curvature: {curvature**-1.5:.3f}")
print("PASS")
```

Output:

```
GENERAL TESTS (k x from 100 to 400)
exponent, Dirac, scalar step: -1.4924
exponent, Dirac, magnetic step: -1.4960
exponent, parabolic step: -0.4992
|r(0)|, Dirac, scalar step: 5.6e-17
|r(0)|, Dirac, magnetic step: 0.662
|r(0)|, pure magnetic line: 0.604
largest LDOS wave, pure magnetic line: 6.7e-16
law error / envelope at k x = 100 and 400:
  Dirac scalar 0.01634 0.00418
  parabolic    0.00402 0.00101
EXAMPLE INPUTS
Dirac velocity: 5.0e+05 m/s
energy above Dirac point: 0.150 eV
barrier: 0.20 eV, width 1.0 nm
parabolic mass: 0.40 m_e
EXAMPLE RESULTS
hbar v: 0.3291 eV nm
k: 0.4558 1/nm; wave period pi/k: 6.893 nm
parabolic energy above band bottom: 19.79 meV
parabolic hbar v_g: 0.0868 eV nm
Z: 0.6077 rad; |c| = sin Z: 0.5710
beta: 1.0499 1/nm; parabolic |r(0)|: 0.9173
x = 20 nm, k x = 9.116:
  Dirac full 2.557e-03 law 2.496e-03 envelope 5.853e-03
  parabolic full -9.097e-02 law -9.345e-02 envelope 1.714e-01
  envelope ratio parabolic/Dirac: 29.3
x = 40 nm, k x = 18.231:
  Dirac full 1.786e-03 law 1.804e-03 envelope 2.069e-03
  parabolic full 5.694e-03 law 5.055e-03 envelope 1.212e-01
  envelope ratio parabolic/Dirac: 58.6
x = 80 nm, k x = 36.462:
  Dirac full 5.383e-04 law 5.476e-04 envelope 7.316e-04
  parabolic full 8.193e-02 law 8.207e-02 envelope 8.571e-02
  envelope ratio parabolic/Dirac: 117.2
NEGLECTED EFFECTS (distance 30 nm where it matters)
level width: 5.0 meV; temperature: 4.2 K
lifetime factor: Dirac 0.634, parabolic 0.178
leading-law exponent with lifetime: Dirac -1.96, parabolic -2.23
thermal factor, linearized phase: Dirac 0.993, parabolic 0.904
finite-width barrier: Dirac |r'(0)| 0.6054, parabolic |r(0)| 0.9518
warping coefficient: 0.13 eV nm^3
warping energy / E: 0.0821
contour curvature relative to circle: 0.9414
envelope factor from curvature: 1.095
PASS
```
